\section*{Sherman function and skew-scattering spin Hall angle from phase shifts}

\section{What the Born approximation misses}

An impurity with spin-orbit coupling can scatter spin-up carriers preferentially to the left and spin-down carriers to the right. A driving current then produces a transverse spin current. If the scattering is computed in first Born approximation, this effect is zero, however strong the spin-orbit term.

Take a carrier of mass $m$ with
\begin{equation}
H=\frac{p^2}{2m}+V(r)+\frac{\lambda}{\hbar}\frac{V'(r)}{r}\,\boldsymbol\sigma\cdot\mathbf L ,
\end{equation}
where $\lambda$ is an area. For a free electron $\lambda=\hbar^2/4m_e^2c^2>0$; in a semiconductor band it is an effective parameter of either sign. Let $\mathbf n$ and $\mathbf n'$ be the incident and final directions, $\theta$ the angle between them, and $\boldsymbol\nu=\mathbf n\times\mathbf n'/\sin\theta$.

Since $(V'/r)\,\mathbf r\times\mathbf p=\nabla V\times\mathbf p$, and the Fourier transform of $\nabla V$ at $\mathbf q=\mathbf k'-\mathbf k$ is $i\mathbf qV_q$, the spin-orbit matrix element is
\[
i\lambda V_q\,\boldsymbol\sigma\cdot(\mathbf k'\times\mathbf k)=-i\lambda k^2\sin\theta\,V_q\,\boldsymbol\sigma\cdot\boldsymbol\nu .
\]
The Born amplitude therefore has the form
\begin{equation}
F=f+ih\,\boldsymbol\sigma\cdot\boldsymbol\nu,\qquad
f_1=-\frac{m}{2\pi\hbar^2}V_q,\qquad h_1=-\lambda k^2\sin\theta\,f_1,
\label{born}
\end{equation}
with $f_1$ and $h_1$ real. For a beam of polarization $\mathbf P$ the cross section is $\frac12\mathrm{Tr}[(1+\boldsymbol\sigma\cdot\mathbf P)F^\dagger F]$. Using $(\boldsymbol\sigma\cdot\boldsymbol\nu)^2=1$,
\[
F^\dagger F=|f|^2+|h|^2+i(f^*h-fh^*)\,\boldsymbol\sigma\cdot\boldsymbol\nu ,
\]
and $i(f^*h-fh^*)=2\,\mathrm{Im}(fh^*)$. Hence
\begin{equation}
\frac{d\sigma}{d\Omega}=I\,(1+S\,\mathbf P\cdot\boldsymbol\nu),\quad
I=|f|^2+|h|^2,\quad S=\frac{2\,\mathrm{Im}(fh^*)}{I}.
\label{S}
\end{equation}
$S$ is the Sherman function. $FF^\dagger$ has the same form, so an unpolarized beam leaves with polarization $S\boldsymbol\nu$. With the real amplitudes (\ref{born}), $S=0$. A relative phase between $f$ and $h$ is needed, and phase shifts supply it.

\section{Two partial waves by hand}

From $\boldsymbol\sigma\cdot\mathbf L=\hbar[j(j+1)-l(l+1)-\tfrac34]$, the eigenvalues are $\hbar l$ for $j=l+\frac12$ and $-\hbar(l+1)$ for $j=l-\frac12$. For $l=1$ the two projectors are $(2+\boldsymbol\sigma\cdot\mathbf L/\hbar)/3$ and $(1-\boldsymbol\sigma\cdot\mathbf L/\hbar)/3$. Each channel contributes
\begin{equation}
a=\frac{e^{2i\delta}-1}{2ik}=\frac{e^{i\delta}\sin\delta}{k}.
\end{equation}
The $p$ part of $F$ is $3(a_+\Pi_++a_-\Pi_-)\cos\theta$. Acting on the outgoing direction,
\[
\frac{\mathbf L}{\hbar}\,\mathbf n\cdot\mathbf n'=-i\,\mathbf n'\times\mathbf n=i\sin\theta\,\boldsymbol\nu .
\]
With an $s$ wave added,
\begin{equation}
f=a_0+(2a_++a_-)\cos\theta,\qquad h=(a_+-a_-)\sin\theta .
\end{equation}
Put $\Delta=\delta_{1+}-\delta_{1-}$. Then $a_+-a_-=e^{i(\delta_{1+}+\delta_{1-})}\sin\Delta/k$.

Transport needs the skew cross section $\Sigma_{sk}=\int IS\sin\theta\,d\Omega$. The $p$--$p$ product in $fh^*$ contributes an integrand proportional to $\cos\theta\sin^2\theta$, which integrates to zero over the sphere. The $s$--$p$ product remains. With $\int_{-1}^1(1-x^2)dx=4/3$,
\begin{equation}
\Sigma_{sk}=\frac{16\pi}{3k^2}\sin\delta_0\,\sin\Delta\,\sin(\delta_0-\delta_{1+}-\delta_{1-}).
\label{sp}
\end{equation}
Each sine is of first order in $V$, so skewness begins at third order.

Now let a field drive a distribution $\phi=A\,\mathbf a\cdot\mathbf n$, with $\mathbf a$ a unit vector along the drift. Spin is scattered into $\mathbf n'$ at a rate proportional to $\int d\mathbf n\,IS\,\boldsymbol\nu\,\phi(\mathbf n)$. Write $\mathbf n=\cos\theta\,\mathbf n'+\sin\theta\,\mathbf e$ with $\mathbf e\perp\mathbf n'$, so that $\boldsymbol\nu=\mathbf e\times\mathbf n'$. The azimuthal average of $(\mathbf a\cdot\mathbf e)\mathbf e$ is half the part of $\mathbf a$ perpendicular to $\mathbf n'$. Therefore
\begin{equation}
\langle(\mathbf a\cdot\mathbf n)\boldsymbol\nu\rangle=\tfrac12\sin\theta\;\mathbf a\times\mathbf n',
\end{equation}
and the spin source is $\frac12A\Sigma_{sk}\,\mathbf a\times\mathbf n'$. It builds a spin distribution $\mathbf b=B\,\mathbf a\times\mathbf n$.

If the $s$ wave dominates the scattering, a distribution odd in $\mathbf n$ receives nothing back and decays with $\sigma_0=4\pi\sin^2\delta_0/k^2$. The balance is $B\sigma_0=A\Sigma_{sk}/2$.

The density matrix is $\phi+\boldsymbol\sigma\cdot\mathbf b$. For $\mathbf a=\hat{\mathbf x}$, $b_z=Bn_y$ while $\phi=An_x$. Define the spin Hall angle $\theta_{SH}$ as the spin-up minus spin-down current along $y$ divided by the total current along $x$. It equals $B/A$:
\begin{equation}
\theta_{SH}\simeq\frac23\,\frac{\sin\Delta\,\sin(\delta_0-\delta_{1+}-\delta_{1-})}{\sin\delta_0}.
\label{low}
\end{equation}
This is the low-energy limit for a short-range potential with $\delta_0\neq0$.

For the donor treated below, $\delta_0=0.7094$, $\delta_{1+}=0.1797$, $\delta_{1-}=0.1789$ and $\Delta=7.96\times10^{-4}$. Equation (\ref{low}) gives
\[
\tfrac23(7.96\times10^{-4})\,\frac{\sin 0.3508}{\sin 0.7094}
=5.31\times10^{-4}\times\frac{0.3436}{0.6514}=2.8\times10^{-4}.
\]
The full answer will be $4.5\times10^{-4}$. The $p$ wave is too large here for its effect on momentum loss to be dropped.

\section{All partial waves}

\subsection{Phase shifts}

Let $c_+=l$ and $c_-=-(l+1)$; for $l=0$ there is one channel, with $c=0$. The radial function $u$ obeys
\begin{equation}
u''=\Big[\frac{l(l+1)}{r^2}+U_\pm-k^2\Big]u,\quad
U_\pm=\frac{2m}{\hbar^2}\Big(V+\lambda c_\pm\frac{V'}{r}\Big).
\end{equation}
The core needs a fine mesh and the tail a long one, so set $r=e^x$ (in units of a fixed length) and $u=\sqrt r\,y$. Then $u'=r^{-1/2}(y_x+y/2)$ and $u''=r^{-3/2}(y_{xx}-y/4)$, which gives
\begin{equation}
y_{xx}=Qy,\qquad Q=(l+\tfrac12)^2+r^2(U_\pm-k^2).
\end{equation}
For step $s$, Taylor expansion gives
\[
y_{i+1}-2y_i+y_{i-1}=s^2y''_i+\tfrac{1}{12}s^4y''''_i+O(s^6).
\]
Replace $s^2y''''$ by the second difference of $y''=Qy$ and collect terms in $w=(1-s^2Q/12)y$:
\begin{equation}
w_{i+1}=2w_i-w_{i-1}+s^2Q_iy_i .
\end{equation}
This is the Numerov recursion. It starts from the regular solution $y\propto r^{l+1/2}$, which requires $r^2U_\pm\to0$ at the origin.

Beyond the potential, $u/r\propto j_l(kr)\cos\delta-\eta_l(kr)\sin\delta$, with $j_l$ and $\eta_l$ the spherical Bessel and Neumann functions. Let $D$ be the ratio of $u/r$ at two outer radii $r_1$ and $r_2$. Solving for $\delta$,
\begin{equation}
\tan\delta=\frac{j_l(kr_1)-D\,j_l(kr_2)}{\eta_l(kr_1)-D\,\eta_l(kr_2)} .
\end{equation}
The undetermined multiple of $\pi$ does not affect $e^{2i\delta}$.

\subsection{Amplitudes}

The projectors are now $(l+1+\boldsymbol\sigma\cdot\mathbf L/\hbar)/(2l+1)$ and $(l-\boldsymbol\sigma\cdot\mathbf L/\hbar)/(2l+1)$, and $\mathbf LP_l/\hbar=i\sin\theta\,\boldsymbol\nu P_l'$. Summing $(2l+1)(a_+\Pi_++a_-\Pi_-)P_l$ gives
\begin{align}
f&=\sum_l f_lP_l(\cos\theta), & f_l&=(l+1)a_{l+}+l\,a_{l-},\\
h&=\sin\theta\sum_l\beta_lP_l'(\cos\theta), & \beta_l&=a_{l+}-a_{l-}.
\end{align}
Equation (\ref{S}) then gives $S(\theta)$. For the skew cross section use
\[
(1-x^2)P_m'=\frac{m(m+1)}{2m+1}(P_{m-1}-P_{m+1})
\]
and orthogonality:
\begin{equation}
\Sigma_{sk}=8\pi\,\mathrm{Im}\sum_{m\ge1}\beta_m^*\frac{m(m+1)}{2m+1}
\Big[\frac{f_{m-1}}{2m-1}-\frac{f_{m+1}}{2m+3}\Big].
\end{equation}
The integrated skewness $\Sigma_{sk}$ is interference between neighbouring $l$; $S(\theta)$ at a given angle also has terms within one $l$, which integrate out. The term with $m=1$ and $f_0$ is (\ref{sp}).

The order counting also carries over. Since $\mathrm{Re}\,a=\sin2\delta/2k$ is of first order in $V$ and $\mathrm{Im}\,a=\sin^2\delta/k$ of second, $\mathrm{Im}(fh^*)$ starts at third order. Loss cross sections start at second order, so $\theta_{SH}$ starts linearly in $V$ and changes sign with a weak potential.

\subsection{Spin balance without the weak-coupling assumption}

Assume dilute, independent, unpolarized impurities, elastic scattering and an isotropic spin-degenerate band. A spin distribution scatters as
\begin{align}
F(\boldsymbol\sigma\cdot\mathbf b)F^\dagger={}&|f|^2\boldsymbol\sigma\cdot\mathbf b
+|h|^2[2(\boldsymbol\nu\cdot\mathbf b)\boldsymbol\sigma\cdot\boldsymbol\nu-\boldsymbol\sigma\cdot\mathbf b]\nonumber\\
&+IS\,\boldsymbol\nu\cdot\mathbf b-2\mathrm{Re}(f^*h)\,\boldsymbol\sigma\cdot(\boldsymbol\nu\times\mathbf b),
\end{align}
which follows from $(\boldsymbol\sigma\cdot\boldsymbol\nu)(\boldsymbol\sigma\cdot\mathbf b)=\boldsymbol\nu\cdot\mathbf b+i\boldsymbol\sigma\cdot(\boldsymbol\nu\times\mathbf b)$. Insert $\mathbf b=B\,\mathbf a\times\mathbf n$ and average over azimuth as before. From $\mathbf n\times\boldsymbol\nu=\cos\theta\,\mathbf e-\sin\theta\,\mathbf n'$ one has
\[
\boldsymbol\nu\cdot(\mathbf a\times\mathbf n)=\cos\theta\,\mathbf a\cdot\mathbf e-\sin\theta\,\mathbf a\cdot\mathbf n' ,
\]
and from $\boldsymbol\nu\cdot\mathbf n=0$, $\boldsymbol\nu\times(\mathbf a\times\mathbf n)=-\mathbf n(\boldsymbol\nu\cdot\mathbf a)$. The averages are
\begin{align}
\langle\mathbf a\times\mathbf n\rangle&=\cos\theta\;\mathbf a\times\mathbf n',\\
\langle\boldsymbol\nu\,[\boldsymbol\nu\cdot(\mathbf a\times\mathbf n)]\rangle&=\tfrac12\cos\theta\;\mathbf a\times\mathbf n',\\
\langle\boldsymbol\nu\times(\mathbf a\times\mathbf n)\rangle&=\tfrac12\sin\theta\;\mathbf a\times\mathbf n',\\
\langle\boldsymbol\nu\cdot(\mathbf a\times\mathbf n)\rangle&=-\sin\theta\;\mathbf a\cdot\mathbf n'.
\end{align}
The spin returned to $\mathbf a\times\mathbf n'$ is thus $B\int[|f|^2\cos\theta-\mathrm{Re}(f^*h)\sin\theta]d\Omega$: the two $|h|^2\cos\theta$ terms cancel. Subtracting it from the total loss $B\int I\,d\Omega$ defines
\begin{equation}
\sigma_s=\int\big[|f|^2(1-\cos\theta)+|h|^2+\mathrm{Re}(f^*h)\sin\theta\big]d\Omega .
\end{equation}
With $\sigma_{tr}=\int I(1-\cos\theta)d\Omega$ and a field source $G$, the Boltzmann equation closes on two numbers:
\begin{equation}
A\sigma_{tr}+B\Sigma_{sk}=G,\qquad B\sigma_s=\tfrac12A\Sigma_{sk},
\end{equation}
so that
\begin{equation}
\boxed{\;\theta_{SH}=\frac{B}{A}=\frac{\Sigma_{sk}}{2\sigma_s}\;}
\label{main}
\end{equation}
For weak spin-orbit coupling $\sigma_s\to\sigma_{tr}$, and $\theta_{SH}\to\gamma/2$ with $\gamma=\Sigma_{sk}/\sigma_{tr}$.

The difference matters for strong coupling. Take $k=1$ in arbitrary units, $\delta_{l+}=(0.9,0.5,-0.3,0.2)$ for $l=0$ to 3, and $\delta_{l-}=(-0.4,0.35,0.05)$ for $l=1$ to 3. Solving the full spin-matrix Boltzmann equation on a grid of directions gives $0.0801$. Equation (\ref{main}) gives the same value, while $\gamma/2=0.0706$.

\section{A screened donor}

The parameters are rough values of the n-type GaAs kind: $m=0.067\,m_e$, $\epsilon_r=13$, $\lambda=-0.05$ nm$^2$, and $n=10^{17}$ cm$^{-3}$ electrons with one donor each. Then $k_F=0.1436$ nm$^{-1}$ and $E_F=11.7$ meV. The potential is
\begin{equation}
V=-\frac{e^2}{4\pi\epsilon_0\epsilon_r r}\big(e^{-\kappa r}-e^{-r/b}\big),\qquad
\kappa^2=\frac{3ne^2}{2\epsilon_0\epsilon_rE_F},
\end{equation}
with Thomas--Fermi screening length $1/\kappa=7.5$ nm and $b=0.5$ nm. Without the second exponential, $V'/r$ would grow as $r^{-3}$ and, in the $j$ channel where it attracts, overwhelm the centrifugal barrier. The band model does not hold at such distances anyway.

Because $\lambda<0$ and $V'>0$, the spin-orbit term deepens the attraction for $j=l+\frac12$, which makes $\delta_{1+}>\delta_{1-}$. Integrating the equation for the phase accumulated up to radius $r$, a separate method, gives the same splitting, $7.96\times10^{-4}$.

The Sherman function is $6.8\times10^{-4}$ at $60^\circ$, $1.14\times10^{-3}$ at $90^\circ$, and largest, $1.25\times10^{-3}$, near $110^\circ$. The product $IS$ is larger at $60^\circ$ ($0.0215$ nm$^2$/sr) than at $90^\circ$ ($0.0174$ nm$^2$/sr). The maximum of $S$ lies further back because $I$ halves between these angles, from 31.5 to 15.3 nm$^2$/sr.

The integrated values are $\Sigma_{sk}=0.159$ nm$^2$ and $\sigma_s=177.5$ nm$^2$, hence
\begin{equation}
\theta_{SH}=\frac{0.159}{2\times177.5}=4.5\times10^{-4}=0.045\,\% .
\end{equation}
Halving the radial step, lowering the largest $l$ from 20 to 12, or moving the outer radius from 120 to 160 nm each changes this angle by less than one part in $10^6$ of its value.

The two-wave estimate can now be dissected. Equation (\ref{sp}) gives $0.145$ nm$^2$, already 91\,\% of $\Sigma_{sk}$. Most of the error sits in the denominator: $\sigma_0=4\pi(0.6514)^2/(0.1436)^2=259$ nm$^2$, well above 177.5 nm$^2$. To see why, neglect the small splitting, so that $f=\sum(2l+1)a_lP_l$. The recurrence for $xP_l$ gives
\begin{align}
\sigma_{tr}&=4\pi\sum_l\big[(2l+1)|a_l|^2-2(l+1)\mathrm{Re}(a_l^*a_{l+1})\big]\nonumber\\
&=4\pi\sum_l(l+1)|a_l-a_{l+1}|^2
=\frac{4\pi}{k^2}\sum_l(l+1)\sin^2(\delta_l-\delta_{l+1}).
\end{align}
The second line splits $2l+1$ into $(l+1)+l$ and shifts the index of the second part. The $p$ phase reduces the leading term from $\sin^2(0.709)$ to $\sin^2(0.530)$: interference favours forward scattering, which costs little momentum.

Lowest order in $V$ gives $3.0\times10^{-4}$, one third below the full value. Reversing the sign of $V$ at fixed screening gives $-2.1\times10^{-4}$. A result linear in $V$ would have equal magnitudes, so higher orders are substantial for this donor. They strengthen the effect for attraction and weaken it for repulsion. Doubling $\lambda$ multiplies the angle by 1.998; the spin-orbit term itself is still in its linear regime.

Two limits test the calculation. With $V$ scaled by $\pm0.01$ and $\lambda=-5$ nm$^2$, the part of $\Sigma_{sk}$ odd in $V$, divided by the cube of the scale, is 7.879 nm$^2$. The same number follows from plane waves alone, with the anti-Hermitian part of the second-order amplitude, the only part of it that matters here, supplied by unitarity as $(ik/4\pi)\int F_1F_1\,d\Omega''$. At $k=0.05k_F$, the full angle is $1.766\times10^{-7}$ and equation (\ref{low}) gives $1.765\times10^{-7}$.

\section{How far the number can be trusted}

Changing $b$ to 0.25 or 1.0 nm moves $\theta_{SH}$ by $+2$ or $-8\,\%$. Thomas--Fermi screening is not self-consistent here: by the Friedel sum rule its phase shifts correspond to a screening charge of $1.12e$ instead of $e$. Shortening the screening length to 7.05 nm restores $e$ and lowers the angle by 5\,\%. This keeps the exponential shape, and the shape matters as much: screening with the static Lindhard function raises the angle by 10\,\% at the same $\kappa$, and leaves it about 5\,\% above the quoted value once the charge is brought to $e$. The screening model thus leaves the angle uncertain by 5 to 10\,\%, in either direction. At 30 K, with density and screening held fixed, thermal averaging raises it by 15\,\%.

Two omissions are of another kind. The mean free path is $1/(n\sigma_{tr})=56$ nm, so $1/(k_F\ell)=0.12$. With the total cross section, 328 nm$^2$, the path between collisions is 30 nm and the same ratio is 0.23, and the Fermi wavelength of 44 nm is twice the donor spacing $n^{-1/3}=22$ nm. Independent collisions are only a rough approximation here. The second is side jump. The spin-orbit term adds $(\lambda/\hbar)\boldsymbol\sigma\times\nabla V$ to the velocity, which integrates over a collision to a sideways displacement of order $|\lambda|k_F$. Allowing a factor 2 for a companion contribution from the energy change along the field, its size relative to the drift is $2|\lambda|k_F/\ell=2.5\times10^{-4}$, roughly half the skew result. This estimate does not fix its sign. The value $4.5\times10^{-4}$ is therefore the skew-scattering part, not a prediction of the total spin Hall angle.

For comparison with real material, the model mobility is about 6000 cm$^2$/Vs, of the same order as the few thousand typical of n-type GaAs at this doping. Real samples also contain acceptors, which repel electrons and contribute skewness of the opposite sign, and near room temperature phonons add momentum loss. Band nonparabolicity is minor, though larger than $E_F/E_g\approx0.008$ for a rough 1.5 eV gap suggests, because the kinetic energy inside the well is $E-V$: a Kane-type energy dependence shifts the angle by about $+2\,\%$ through the mass and $-4\,\%$ through $\lambda$. The band's own spin splitting, with a rough cubic coefficient $\gamma_c=0.02$ eV nm$^3$, stays below the simple bound $2\gamma_ck_F^3$, which is 4\,\% of $\hbar/\tau$, where $\tau$ is the momentum relaxation time. Its largest value, reached along [110], is half that bound, so spins precess little in that time. Of the effects sized here, side jump is the largest, and it has to be added before a measured spin Hall angle is interpreted. The remaining values are in the numerical output.

\section*{Computed values}
\begin{verbatim}
mass 0.067 m_e, permittivity 13.0, lambda -0.05 nm^2
density 1.0e+17 cm^-3, core length 0.5 nm
Fermi wave number 0.1436 nm^-1, energy 11.73 meV
screening length 7.49 nm, Bohr radius 10.27 nm
delta l=0: 0.70941 rad
delta l=1: j=l+1/2 0.179726, j=l-1/2 0.178931 rad
delta l=2: j=l+1/2 0.055197, j=l-1/2 0.055029 rad
delta l=3: j=l+1/2 0.018818, j=l-1/2 0.018768 rad
p-wave splitting 7.9565e-04 rad
same from variable-phase eq. 7.9565e-04 rad
angle 30 deg: I 77.441 nm^2/sr, S 2.4181e-04
angle 60 deg: I 31.493 nm^2/sr, S 6.8394e-04
angle 90 deg: I 15.291 nm^2/sr, S 1.1376e-03
angle 120 deg: I 9.558 nm^2/sr, S 1.2175e-03
angle 150 deg: I 7.379 nm^2/sr, S 7.8022e-04
largest |S|: S 1.2487e-03 at 109.9 deg
total cross section 327.90 nm^2
transport cross section 177.302 nm^2
spin cross section sigma_s 177.505 nm^2
skew cross section 1.5894e-01 nm^2
spin Hall angle 4.4772e-04 (= 0.0448 percent)
weak-coupling form gamma/2 4.4823e-04
s-p estimate at Fermi energy 2.7980e-04
lowest-order angle 3.0106e-04
first Born transport cross section 123.45 nm^2
repulsive centre, angle -2.0533e-04
angle ratio on doubling lambda 1.9977
mean free path 56.40 nm, mobility 5967 cm2/Vs
shift, half step 1.5e-05 percent
shift, l cutoff 20 to 12 -2.3e-08 percent
shift, outer radius 120 to 160 nm 1.8e-05 percent
angle, core 0.25 nm 4.5862e-04
angle, core 1.0 nm 4.1031e-04
Friedel charge, Thomas-Fermi screening 1.123 e
screening length for charge 1 e 7.05 nm
angle with that screening 4.2719e-04
angle at 30 K 5.1286e-04, kT/E_F 0.220
multiple scattering 1/(k_F path) 0.123
side-jump size 2|lambda|k_F/path 2.55e-04
band spin splitting / (hbar/tau) 4.09e-02
nonparabolicity E_F/gap 7.82e-03
weak-V test: skew/V^3, phases 7.8791 nm^2
weak-V test: skew/V^3, plane waves 7.8788 nm^2
strong-coupling test: grid angle 0.080091
strong-coupling test: formula 0.080091
strong-coupling test: gamma/2 0.070606
low-energy test: full 1.7663e-07, s-p 1.7650e-07
\end{verbatim}
